# Low-Field Hall Sheet Density of an Oxide Film with Surface Accumulation: a program that tests the result

```python
"""
Result under test: low-field Hall sheet density of parallel layers,
    N_H = (sum N_i mu_i)^2 / (sum N_i mu_i^2)  <=  sum N_i,
for carriers of one sign, Hall factor 1, and layers in mutual contact.
N_i : sheet density of layer i (cm^-2);  mu_i : drift mobility (cm^2/Vs)
B   : magnetic field (T);  N_H = B / (e |R_xy|)
Subscripts: b = bulk of the film, s = surface accumulation layer.
Independent road: conductivity tensors from quadrature over free-flight
times, summed and inverted, and a resistor ladder across the Hall bar.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

e, hbar, h, kB = const.e, const.hbar, const.h, const.k
CM2 = 1e-4  # cm^2 in m^2


@lru_cache(maxsize=None)
def flight_averages(angle):
    """Mean cos and sin response for cyclotron angle mu*B per mean flight."""
    opts = dict(wvar=angle, epsabs=1e-13, epsrel=1e-10)
    c = quad(lambda u: np.exp(-u), 0, 40, weight='cos', **opts)[0]
    s = quad(lambda u: np.exp(-u), 0, 40, weight='sin', **opts)[0]
    return c, s


def measure(N, mu, B, signs=None):
    """Hall sheet density (cm^-2) and sheet resistance (ohm) from tensors."""
    signs = np.ones(len(N)) if signs is None else signs
    total = np.zeros((2, 2))
    for Ni, mi, sg in zip(N, mu, signs):
        c, s = flight_averages(float(mi * CM2 * B))
        total += Ni * mi * np.array([[c, -sg * s], [sg * s, c]])
    rho = np.linalg.inv(total)
    return B / rho[0, 1] * CM2, rho[0, 0] / e


def hall_formula(N, mu, r=1.0):
    N, mu = np.asarray(N, float), np.asarray(mu, float)
    return np.sum(N * mu)**2 / np.sum(r * N * mu**2)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---------- example: rough values in the regime of an indium oxide film
t_nm, n_b, mu_b = 200.0, 4e17, 150.0
N_s, mu_s = 2e13, 40.0
mass_ratio, eps_r, T, B_use, width_mm = 0.2, 9.0, 300.0, 1.0, 1.0
N_b = n_b * t_nm * 1e-7
N, mu = np.array([N_b, N_s]), np.array([mu_b, mu_s])
N_tot, m = N.sum(), mu_s / mu_b
B_low = 0.1

# ---------- main formula, deficit, equality case
N_H, R_sheet = measure(N, mu, B_low)
mu_H = 1 / (e * N_H * R_sheet)
assert close(N_H, hall_formula(N, mu), 1e-5)
deficit = N_b * N_s * (mu_b - mu_s)**2 / np.sum(N * mu**2)
assert close(N_tot - N_H, deficit, 1e-4)
assert close(mu_H, np.sum(N * mu**2) / np.sum(N * mu), 1e-5)
assert close(measure(N, [90.0, 90.0], B_low)[0], N_tot, 1e-8)

# ---------- inequality for random stacks of three layers
rng = np.random.default_rng(3)
for _ in range(150):
    Nr, mr = 10**rng.uniform(11, 14, 3), rng.uniform(5, 200, 3)
    measured = measure(Nr, mr, B_low)[0]
    assert measured < Nr.sum()
    mean, mean_sq = np.average(mr, weights=Nr), np.average(mr**2, weights=Nr)
    assert close(Nr.sum() / measured, mean_sq / mean**2, 1e-4)

# ---------- worst case at fixed mobility ratio
fractions = np.linspace(0.001, 0.999, 999)
ratios = np.array([measure([1 - x, x], mu, B_low)[0] for x in fractions])
worst, worst_fraction = ratios.min(), fractions[ratios.argmin()]
assert close(worst, 4 * m / (1 + m)**2, 1e-4)
assert abs(worst_fraction - 1 / (1 + m)) < 0.003

# ---------- high-field limit of the classical model
B_one = 1 / (mu_s * CM2)
N_high = measure(N, mu, 50 * B_one)[0]
assert close(N_high, N_tot, 1e-3)

# ---------- opposite carrier signs can give an overestimate
N_mixed = measure(N, [mu_b, 60.0], B_low, signs=[1, -1])[0]
assert N_mixed > N_tot


# ---------- two-layer resistor ladder across the bar (width 1, E_x = 1)
def ladder(length, nodes=401):
    """Hall voltage on the surface layer, mid-bar fields and currents.
    length: potential equalisation length in units of the bar width."""
    G = N * mu / np.sum(N * mu)
    drive = mu * CM2 * B_use
    g = 1 / (length**2 * np.sum(1 / G))
    step = 1 / (nodes - 1)
    A, rhs = np.zeros((2 * nodes, 2 * nodes)), np.zeros(2 * nodes)
    for layer in (0, 1):
        off, other = layer * nodes, (1 - layer) * nodes
        for j in range(nodes):
            cell = step if 0 < j < nodes - 1 else step / 2
            A[off + j, off + j] += g * cell
            A[off + j, other + j] -= g * cell
        for j in range(nodes - 1):
            a, b, k = off + j, off + j + 1, G[layer] / step
            A[a, a] += k
            A[a, b] -= k
            A[b, b] += k
            A[b, a] -= k
            rhs[a] += G[layer] * drive[layer]
            rhs[b] -= G[layer] * drive[layer]
    A[0, :] = 0
    A[0, 0], rhs[0] = 1, 0
    V = np.linalg.solve(A, rhs).reshape(2, nodes)
    field = (V[:, :-1] - V[:, 1:]) / step
    current = G[:, None] * (field - drive[:, None])
    mid = nodes // 2
    return V[1, 0] - V[1, -1], field[:, mid], current[:, mid]


len_test = 0.02
V_joined, E_mid, J_mid = ladder(len_test)
hall_angle = mu_H * CM2 * B_use
assert np.allclose(E_mid, hall_angle, rtol=1e-4)
assert abs(J_mid.sum()) < 1e-9 and J_mid[0] < 0 < J_mid[1]
G_frac = N * mu / np.sum(N * mu)
J_expected = G_frac.prod() * (mu_b - mu_s) * CM2 * B_use
assert close(J_mid[1], J_expected, 1e-4)
edge = 2 * len_test * np.tanh(0.5 / len_test)
V_expected = hall_angle + (mu_s * CM2 * B_use - hall_angle) * edge
assert close(V_joined, V_expected, 1e-3)
V_split = ladder(100.0)[0]
N_split = np.sum(N * mu) * CM2 * B_use / V_split
assert close(N_split, np.sum(N * mu) / mu_s, 1e-3) and N_split > N_tot

# ---------- thickness series: naive intercept and correct recovery
series = np.array([100.0, 200.0, 400.0, 800.0])
data = np.array([measure([n_b * d * 1e-7, N_s], mu, B_low) for d in series])
NH_series = data[:, 0]
muH_series = 1 / (e * data[:, 0] * data[:, 1])
naive_slope, naive_cut = np.polyfit(series * 1e-7, NH_series, 1)
a1, a0 = np.polyfit(series * 1e-7, NH_series * muH_series, 1)
b1, b0 = np.polyfit(series * 1e-7, NH_series * muH_series**2, 1)
n_b_fit, N_s_fit, mu_b_fit, mu_s_fit = a1**2/b1, a0**2/b0, b1/a1, b0/a0
for got, true in ((n_b_fit, n_b), (N_s_fit, N_s),
                  (mu_b_fit, mu_b), (mu_s_fit, mu_s)):
    assert close(got, true, 1e-3)
N_b_thick = n_b * 1e5 * 1e-7
thick_cut = measure([N_b_thick, N_s], mu, B_low)[0] - N_b_thick
assert close(thick_cut, N_s * m * (2 - m), 0.01)


# ---------- Hall factors for relaxation time proportional to energy^s
def minus_df(x, eta):
    return 0.25 / np.cosh((x - eta) / 2)**2


def hall_factor(s, eta, p):
    """p = 3/2 for a 3D band, p = 1 for a 2D band."""
    top = max(eta, 0) + 60
    M = [quad(lambda x: x**(p + k * s) * minus_df(x, eta), 0, top,
              epsabs=0, epsrel=1e-9, limit=300)[0] for k in range(3)]
    return M[2] * M[0] / M[1]**2


assert close(hall_factor(-0.5, -12, 1.5), 3 * np.pi / 8, 1e-4)
assert close(hall_factor(1.5, -12, 1.5), 315 * np.pi / 512, 1e-4)
mass = mass_ratio * const.m_e
N_c = 2 * (mass * kB * T / (2 * np.pi * hbar**2))**1.5 * 1e-6


def filling(eta):
    f = quad(lambda x: np.sqrt(x) * expit(eta - x), 0, 80, limit=200)[0]
    return 2 / np.sqrt(np.pi) * f


eta_b = brentq(lambda y: filling(y) - n_b / N_c, -10, 10)
states_2d = mass * kB * T / (np.pi * hbar**2) * CM2
eta_s = np.log(np.expm1(N_s / states_2d))
r_phonon = hall_factor(-0.5, eta_b, 1.5)
r_impurity = hall_factor(1.5, eta_b, 1.5)
r_surface = hall_factor(1.0, eta_s, 1.0)
N_H_r = {}
for s, r in ((-0.5, r_phonon), (1.5, r_impurity)):
    assert r > 1
    u = (np.arange(300) + 0.5) * 6.5 / 300
    x = u**2
    weight = x**1.5 * minus_df(x, eta_b) * u
    weight /= weight.sum()
    mu_x = mu_b * x**s / np.sum(weight * x**s)
    sliced = measure(np.append(N_b * weight, N_s),
                     np.append(mu_x, mu_s), 0.01)[0]
    N_H_r[s] = hall_formula(N, mu, np.array([r, 1.0]))
    assert close(sliced, N_H_r[s], 1e-3)
N_H_rs = hall_formula(N, mu, np.array([1.0, r_surface]))

# ---------- other neglected effects, sized for the example
field_shift = measure(N, mu, B_use)[0] / hall_formula(N, mu) - 1
landau_meV = hbar * e * B_use / mass / e * 1e3
kT_meV = kB * T / e * 1e3
G_s = e * N_s * mu_s
kF_l = G_s * h / e**2
wl_share = e**2 / (np.pi * h) / G_s  # logarithm of time ratio taken as 1
N_H_wl = hall_formula(N, [mu_b, mu_s * (1 - wl_share)])
# surface mobilities spread evenly from 0 to 2 mu_s: variance mu_s^2/3
N_H_spread = hall_formula(N, mu, np.array([1.0, 4 / 3]))
debye_nm = np.sqrt(eps_r * const.epsilon_0 * kB * T / (e**2 * n_b * 1e6)) * 1e9
moved = n_b * debye_nm * 1e-7
N_H_soft = hall_formula([N_b - moved, N_s + moved], mu)
path_nm = np.sqrt(3 * kB * T / mass) * mu_b * CM2 * mass / e * 1e9
# layers joined through half the film thickness of bulk material
join_nm = t_nm / np.sqrt(2 * (1 + N_b * mu_b / (N_s * mu_s)))
edge_shift = (mu_s / mu_H - 1) * 2 * join_nm * 1e-6 / width_mm
N_i, mu_i = 5e12, 20.0
ratio_3 = hall_formula(np.append(N, N_i), np.append(mu, mu_i)) / (N_tot + N_i)


def show(label, value, unit='', fmt='.4g'):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("film thickness", t_nm, "nm")
show("bulk density n_b", n_b, "cm^-3", ".2e")
show("bulk mobility", mu_b, "cm2/Vs")
show("surface density N_s", N_s, "cm^-2", ".2e")
show("surface mobility", mu_s, "cm2/Vs")
show("bulk sheet density N_b", N_b, "cm^-2", ".2e")
show("true total sheet density", N_tot, "cm^-2", ".3e")
show("sum N mu", np.sum(N * mu), "1/(V s)", ".3e")
show("sum N mu^2", np.sum(N * mu**2), "cm^2/(V s)^2", ".3e")
show("Hall sheet density N_H", N_H, "cm^-2", ".3e")
show("deficit N_tot - N_H", N_tot - N_H, "cm^-2", ".3e")
show("N_H / N_tot", N_H / N_tot)
show("sheet resistance", R_sheet, "ohm")
show("Hall mobility", mu_H, "cm2/Vs")
show("density-averaged mobility", np.sum(N * mu) / N_tot, "cm2/Vs")
show("N_H / thickness (misread bulk density)", N_H / t_nm * 1e7, "cm^-3", ".3e")
show("worst N_H/N_tot at this mobility ratio", worst)
show("surface share of electrons at worst case", worst_fraction, "", ".3f")
show("circulating / longitudinal current, 1 T", J_mid[1], "", ".3e")
show("N_H, insulated layers, surface contacts", N_split, "cm^-2", ".3e")
show("|N_H|, joined surface layer of holes, 60 cm2/Vs", N_mixed, "cm^-2", ".3e")
show("field where mu_s B = 1", B_one, "T")
show("classical N_H at 50 times that field", N_high, "cm^-2", ".3e")
for d, nh, mh in zip(series, NH_series, muH_series):
    print(f"series t={d:.0f} nm: N_H={nh:.3e} cm^-2, mu_H={mh:.2f} cm2/Vs")
show("naive intercept of N_H line", naive_cut, "cm^-2", ".3e")
show("naive slope of N_H line", naive_slope, "cm^-3", ".3e")
show("thick-film intercept", thick_cut, "cm^-2", ".3e")
show("recovered n_b", n_b_fit, "cm^-3", ".3e")
show("recovered N_s", N_s_fit, "cm^-2", ".3e")
print(f"recovered mobilities b, s: {mu_b_fit:.2f}, {mu_s_fit:.2f} cm2/Vs")
print(f"effective mass {mass_ratio} m_e, permittivity {eps_r}, T {T:.0f} K")
print(f"Fermi level over kT: bulk {eta_b:.2f}, surface (2D) {eta_s:.2f}")
show("bulk Hall factor, tau ~ E^(-1/2)", r_phonon)
show("N_H with that factor", N_H_r[-0.5], "cm^-2", ".3e")
show("bulk Hall factor, tau ~ E^(3/2)", r_impurity)
show("N_H with that factor", N_H_r[1.5], "cm^-2", ".3e")
show("surface Hall factor, tau ~ E", r_surface)
show("N_H with surface factor only", N_H_rs, "cm^-2", ".3e")
show("relative shift of N_H at 1 T, one tau per layer", field_shift, "", ".1e")
print(f"Landau spacing at 1 T {landau_meV:.2f} meV, kT {kT_meV:.1f} meV")
show("surface k_F times mean free path, if one subband", kF_l, "", ".2f")
show("weak-localisation share of G_s (log = 1)", wl_share, "", ".3f")
show("N_H with that correction", N_H_wl, "cm^-2", ".3e")
show("N_H with spread surface mobility", N_H_spread, "cm^-2", ".3e")
show("bulk Debye length", debye_nm, "nm", ".2f")
show("N_H, one Debye length at mu_s", N_H_soft, "cm^-2", ".3e")
show("bulk mean free path", path_nm, "nm", ".2f")
show("edge equalisation length, lumped estimate", join_nm, "nm", ".1f")
show("relative Hall-voltage shift, 1 mm bar, lumped", edge_shift, "", ".1e")
print(f"added interface layer: {N_i:.1e} cm^-2, {mu_i:.0f} cm2/Vs")
show("N_H/N_tot with that layer", ratio_3)
print("all assertions hold")
```

Printed output:

```
film thickness: 200 nm
bulk density n_b: 4.00e+17 cm^-3
bulk mobility: 150 cm2/Vs
surface density N_s: 2.00e+13 cm^-2
surface mobility: 40 cm2/Vs
bulk sheet density N_b: 8.00e+12 cm^-2
true total sheet density: 2.800e+13 cm^-2
sum N mu: 2.000e+15 1/(V s)
sum N mu^2: 2.120e+17 cm^2/(V s)^2
Hall sheet density N_H: 1.887e+13 cm^-2
deficit N_tot - N_H: 9.132e+12 cm^-2
N_H / N_tot: 0.6739
sheet resistance: 3121 ohm
Hall mobility: 106 cm2/Vs
density-averaged mobility: 71.43 cm2/Vs
N_H / thickness (misread bulk density): 9.434e+17 cm^-3
worst N_H/N_tot at this mobility ratio: 0.6648
surface share of electrons at worst case: 0.789
circulating / longitudinal current, 1 T: 2.640e-03
N_H, insulated layers, surface contacts: 5.000e+13 cm^-2
|N_H|, joined surface layer of holes, 60 cm2/Vs: 5.333e+13 cm^-2
field where mu_s B = 1: 250 T
classical N_H at 50 times that field: 2.800e+13 cm^-2
series t=100 nm: N_H=1.607e+13 cm^-2, mu_H=87.14 cm2/Vs
series t=200 nm: N_H=1.887e+13 cm^-2, mu_H=106.00 cm2/Vs
series t=400 nm: N_H=2.612e+13 cm^-2, mu_H=122.50 cm2/Vs
series t=800 nm: N_H=4.170e+13 cm^-2, mu_H=134.29 cm2/Vs
naive intercept of N_H line: 1.179e+13 cm^-2
naive slope of N_H line: 3.707e+17 cm^-3
thick-film intercept: 9.248e+12 cm^-2
recovered n_b: 4.000e+17 cm^-3
recovered N_s: 2.000e+13 cm^-2
recovered mobilities b, s: 150.00, 40.00 cm2/Vs
effective mass 0.2 m_e, permittivity 9.0, T 300 K
Fermi level over kT: bulk -1.66, surface (2D) 9.26
bulk Hall factor, tau ~ E^(-1/2): 1.166
N_H with that factor: 1.654e+13 cm^-2
bulk Hall factor, tau ~ E^(3/2): 1.884
N_H with that factor: 1.078e+13 cm^-2
surface Hall factor, tau ~ E: 1.034
N_H with surface factor only: 1.877e+13 cm^-2
relative shift of N_H at 1 T, one tau per layer: 2.3e-05
Landau spacing at 1 T 0.58 meV, kT 25.9 meV
surface k_F times mean free path, if one subband: 3.31
weak-localisation share of G_s (log = 1): 0.096
N_H with that correction: 1.794e+13 cm^-2
N_H with spread surface mobility: 1.796e+13 cm^-2
bulk Debye length: 5.67 nm
N_H, one Debye length at mu_s: 1.882e+13 cm^-2
bulk mean free path: 4.45 nm
edge equalisation length, lumped estimate: 89.4 nm
relative Hall-voltage shift, 1 mm bar, lumped: -1.1e-04
added interface layer: 5.0e+12 cm^-2, 20 cm2/Vs
N_H/N_tot with that layer: 0.6245
all assertions hold
```
